Dear colleague,

The modified weighted density approximation (MWDA) gives a crystal the excess free energy per particle of a uniform liquid at one suitably chosen density. I shall derive the equation for that density from three premises, show you what makes it lower than the density of the crystal, and solve it for a triangular crystal of hard disks.

Conventions and premises

Take N identical classical particles in a plane, in a periodic box of area V, at temperature T and with no external field. Write β = 1/(k_B T). The one-particle density ρ(r) integrates to N. By the variational principle of classical density functional theory, the equilibrium density minimises, at fixed N, the Helmholtz free energy

F = F_id + F_ex,   βF_id = ∫ ρ(r) {ln[ρ(r)Λ²] − 1} d²r,   (1)

where Λ is the thermal wavelength and the excess part F_ex contains the interactions.

The uniform liquid of density ρ enters through two functions, which I take to be known and smooth in ρ. One is the excess free energy per particle, f(ρ). A prime on a function denotes the derivative with respect to its argument, and I require f′ ≠ 0. The other is the direct correlation function, defined by

c(|r₁ − r₂|; ρ) = −β δ²F_ex / δρ(r₁)δρ(r₂),   (2)

with the derivative taken at the uniform density ρ. My Fourier conventions are

ρ(r) = Σ_k ρ_k exp(ik·r),   C(k; ρ) = ∫ c(r; ρ) exp(−ik·r) d²r,   (3)

where k runs over the wave vectors of the box. Thus ρ₀ = N/V is the mean density. If 1 + h(r) is the pair distribution function, the Ornstein–Zernike relation says that h − c equals ρ times the convolution of c with h. In Fourier space it gives the structure factor of the liquid as S(k) = 1/[1 − ρC(k)].

The first premise is the form of the functional. A single weighted density ρ̂, one number for the whole system, fixes the excess free energy:

F_ex = N f(ρ̂),   ρ̂ = (1/N) ∬ ρ(r₁) ρ(r₂) w(r₁ − r₂; ρ̂) d²r₁ d²r₂.   (4)

The weight w is real, even and periodic in the box. It is evaluated at ρ̂ itself, so (4) is an implicit equation. Where that equation has several positive solutions, I take the smallest.

The second premise is normalisation: the integral of w over the box is 1 for every value of its density argument. If W(k; ρ) is the transform of w, defined like C, this reads W(0; ρ) = 1.

The third premise is that the second functional derivative of (4), taken about any uniform state, reproduces through (2) the given direct correlation function of that liquid.

The weight function

Insert the Fourier series (3) into (4). The integral over r₁ − r₂ produces W, and the remaining integral pairs each k with −k and gives a factor V. Since ρ(r) is real, the product of those two amplitudes is |ρ_k|², and the double integral equals V Σ_k |ρ_k|² W(k; ρ̂). Divide by N = Vρ₀ and separate the term k = 0 with the help of the second premise:

ρ̂ = ρ₀ + (1/ρ₀) Σ_(k≠0) |ρ_k|² W(k; ρ̂).   (5)

For a uniform density the sum vanishes and ρ̂ = ρ₀, so the functional returns the free energy of the liquid.

Now disturb a liquid of density ρ. Let the mean density become ρ₀ = ρ + s, and treat s and all the ρ_k with k ≠ 0 as small quantities of first order. The sum in (5) is already of second order. Replacing ρ₀ by ρ in its prefactor, and ρ̂ by ρ inside W, therefore changes it at third order or higher. Through second order,

ρ̂ = ρ + s + (1/ρ) Σ_(k≠0) |ρ_k|² W(k; ρ).

Put this into F_ex = V(ρ + s) f(ρ̂) and expand f about ρ + s. To the same order,

F_ex = V(ρ + s) f(ρ + s) + V f′(ρ) Σ_(k≠0) |ρ_k|² W(k; ρ).

The second derivative of ρf(ρ) is 2f′ + ρf″, so the part of F_ex that is quadratic in the disturbance is

(V/2) [ (2f′ + ρf″) s² + 2f′ Σ_(k≠0) W(k; ρ) |ρ_k|² ].   (6)

By the definition (2), the same quadratic part is −1/(2β) times the double integral of c with two factors of the density change. The Fourier step that led to (5) turns this into

−(V/2β) [ C(0; ρ) s² + Σ_(k≠0) C(k; ρ) |ρ_k|² ].   (7)

The third premise requires (6) and (7) to agree for arbitrary amplitudes, so their coefficients agree one by one. For k ≠ 0 this gives W = −C/(2βf′). The coefficient of s² gives

−C(0; ρ) = β(2f′ + ρf″).   (8)

Equation (8) contains no W: it is a condition that the two input functions must satisfy. The pressure p obeys βp = ρ + βρ²f′, so (8) is the compressibility sum rule,

χ ≡ ∂(βp)/∂ρ = 1 + 2βρf′ + βρ²f″ = 1 − ρC(0; ρ).   (9)

By (8), the expression −C/(2βf′) takes the value 1 + ρf″/(2f′) at k = 0, whereas W(0) must be 1. Subtracting the surplus at that one wave vector gives a formula for all k:

W(k; ρ) = −[ k_B T C(k; ρ) + δ_(k,0) ρ f″(ρ) ] / [2f′(ρ)],   (10)

with δ_(k,0) the Kronecker symbol. In real space, w(r; ρ) = −[k_B T c(r; ρ) + ρf″/V]/(2f′). The three premises have thus determined the weight completely. It consists of a part with the range of c and a constant, proportional to 1/V, that restores the normalisation.

The Gaussian crystal

For the crystal I take a Bravais lattice that fits the box, with sites R, one particle per site and mean density ρ_s. The trial density is a sum of normalised Gaussian peaks:

ρ(r) = Σ_R γ(r − R),   γ(r) = (α/π) exp(−αr²).   (11)

The mean square displacement from a site is 1/α. Because ρ(r) has the period of the lattice, its amplitudes vanish except at the reciprocal lattice vectors G. There, each of the N peaks contributes the transform of γ, which on completing the square is exp(−G²/(4α)). Division by V gives

ρ_G = ρ_s exp(−G²/(4α)).

Insert these amplitudes into (5), with ρ₀ = ρ_s, and use (10). The Kronecker term drops out because the sum excludes G = 0, and squaring the amplitude doubles the exponent. The result is

ρ̂ = ρ_s { 1 − [k_B T/(2f′(ρ̂))] Σ_(G≠0) exp(−G²/(2α)) C(G; ρ̂) }.   (12)

This is the MWDA equation for a Gaussian crystal. Its solution gives the excess free energy per particle as f(ρ̂), and both liquid functions in it are needed at ρ̂, not at ρ_s.

You can read (12) in terms of scattering quantities. The factor exp(−G²/(2α)) = |ρ_G/ρ_s|² is the Debye–Waller factor of the Bragg reflection G, and C = (1 − 1/S)/ρ̂. Hence

ρ_s − ρ̂ = [ρ_s/(2βρ̂f′(ρ̂))] Σ_(G≠0) exp(−G²/(2α)) [1 − 1/S(G; ρ̂)].   (13)

Suppose f′ > 0, which means that the pressure of the liquid exceeds that of the ideal gas. Then a reflection that falls where the structure factor of the liquid exceeds 1 lowers ρ̂, and one that falls where it is below 1 raises ρ̂. The crystal maps onto a more dilute liquid when the weighted sum in (13) is positive. Since f increases with density, its excess free energy is then below that of the liquid at ρ_s.

The same equation in real space

For narrow peaks I need a second form of (12). Define the Gaussian average of c about a lattice site,

c̄(R) = (α/2π) ∫ exp(−α|r − R|²/2) c(r; ρ̂) d²r.

This is a convolution, and the Gaussian in it has the transform exp(−k²/(2α)). The Poisson summation formula therefore gives

Σ_R c̄(R) = ρ_s Σ_G exp(−G²/(2α)) C(G; ρ̂),   (14)

where the sums include R = 0 and G = 0. Multiply (12) by 2βf′, and use (14) to replace the sum over G ≠ 0:

2βρ̂f′ = 2βρ_s f′ − Σ_R c̄(R) + ρ_s C(0; ρ̂).

The sum rule (8), taken at ρ̂, cancels the first term on the right and leaves

2βρ̂ f′(ρ̂) + βρ_s ρ̂ f″(ρ̂) = −Σ_R c̄(R).   (15)

The ideal part and the width of the peaks

To fix α we need the whole free energy (1). All peaks are equivalent, so βF_id/N is the integral over the plane of γ(r){ln[ρ(r)Λ²] − 1}. Write ρ(r) = γ(r)(1 + Σ_(R≠0) t_R), with t_R = γ(r − R)/γ(r). The logarithm then splits into two terms. The average of ln(γΛ²) over γ is ln(αΛ²/π) − 1, because the average of αr² is 1. Therefore

βF_id/N = ln(αΛ²/π) − 2 + ε,   ε = ∫ γ ln(1 + Σ_(R≠0) t_R) d²r.

The overlap term ε is positive, and it has a simple upper bound. For positive t_R we have ln(1 + Σ t_R) ≤ Σ ln(1 + t_R) ≤ Σ √t_R. The integral of γ√t_R is that of √[γ(r)γ(r − R)], which on completing the square equals exp(−αR²/4). Thus

0 < ε ≤ Σ_(R≠0) exp(−αR²/4).   (16)

The uniform liquid of density ρ_s has βF/N = ln(ρ_s Λ²) − 1 + βf(ρ_s). The free energy per particle of the crystal, measured from that liquid in units of k_B T, is consequently Δ + ε, where

Δ = [ln(α/(πρ_s)) − 1] + β[f(ρ̂) − f(ρ_s)].   (17)

The first bracket is the ideal cost of localising the particles, and it grows with α. The second is the change in excess free energy, which depends on α through (12). The variational principle selects the α that minimises the total.

A model liquid of hard disks

Let the disks have diameter σ and area v = πσ²/4. The packing fraction is η = ρv, and likewise η_s = ρ_s v and η̂ = ρ̂v. Write βf = φ(η), so that βf′ = vφ′. I assume the scaled-particle equation of state, βp/ρ = 1/(1 − η)². Since βp/ρ = 1 + ηφ′ and φ(0) = 0, integration gives

φ = −ln(1 − η) + η/(1 − η),
φ′ = (2 − η)/(1 − η)²,   φ″ = (3 − η)/(1 − η)³,   (18)

and (9) gives χ = (1 + η)/(1 − η)³. Both φ′ and φ″ are positive for 0 < η < 1.

For the direct correlation function I assume a model that vanishes for r > σ and has, with x = r/σ, the following shape inside the core:

c(r) = −[ g + b₁Ω(x) + b₂(1 − x²) ],
Ω(x) = (2/π)[ arccos x − x√(1 − x²) ].   (19)

Here vΩ is the area shared by two disks whose centres are a distance r apart, so Ω falls from 1 at x = 0 to 0 at x = 1. I fix the three coefficients by three conditions that a hard-disk liquid must meet if its c vanishes outside the core.

The first condition holds at contact. The difference h − c is a convolution and so is continuous at r = σ. Just inside, h = −1 and h − c = −1 + g. Just outside, c = 0 and h − c = h. Hence g is the contact value of the pair distribution function. The virial theorem for hard disks, βp/ρ = 1 + 2ηg, then gives g = φ′/2.

The second condition holds at the origin. Wherever c differs from zero, h = −1, so the Ornstein–Zernike relation at r = 0 reads −1 = c(0) − ρC(0). By (9) this means c(0) = −χ, or g + b₁ + b₂ = χ.

The third condition is the sum rule (9) itself. The three shapes 1, Ω and 1 − x² have integrals 4v, v and 2v over the core, so η(4g + b₁ + 2b₂) = χ − 1.

With g inserted, the last two conditions become b₁ + b₂ = η(5 − η)/[2(1 − η)³] and b₁ + 2b₂ = η(3 − η)/(1 − η)³. Subtracting one from the other gives b₂, and then b₁:

g = (2 − η)/[2(1 − η)²],   b₁ = 2η/(1 − η)³,   b₂ = η/[2(1 − η)²].   (20)

For the transform put q = kσ. The angular integral in (3) gives C = 8v ∫ x J₀(qx) c dx, taken from 0 to 1, where J_n is the Bessel function of order n. The integral of xJ₀(qx) is J₁(q)/q, and that of x(1 − x²)J₀(qx) is 2J₂(q)/q². The shared area vΩ is the convolution of a disk with itself, so its transform is the square of the transform of one disk, 4vJ₁(q/2)/q. Altogether,

C(k)/v = −[ g u₀(q) + b₁u₁(q) + b₂u₂(q) ],
u₀ = 8J₁(q)/q,   u₁ = 16J₁(q/2)²/q²,   u₂ = 16J₂(q)/q².   (21)

The triangular crystal

A triangular lattice of spacing a has ρ_s = 2/(√3 a²), so (a/σ)² = π/(2√3 η_s). I take a > σ. The reciprocal lattice is triangular too, with

G² = G₁²(m² + mn + n²),   G₁ = 4π/(√3 a),

for integers m and n. The pairs with m ≥ 1 and n ≥ 0 fill one of six equivalent sectors, so a sum over G ≠ 0 is six times the sum over those pairs. In (21) the density appears in the coefficients and the wave number in the u_j. The lattice therefore enters (12) through three sums that do not depend on η̂:

T_j = Σ_(G≠0) exp(−G²/(2α)) u_j(Gσ),   j = 0, 1, 2.

Equation (12) becomes η̂ = η_s[1 + (gT₀ + b₁T₁ + b₂T₂)/(2φ′)], with the coefficients and φ′ taken at η̂. From (18) and (20), the ratios of g, b₁ and b₂ to 2φ′ are 1/4, η̂/[(1 − η̂)(2 − η̂)] and η̂/[4(2 − η̂)]. Clearing the denominators shows that η̂ is a root of the cubic

Q(y) = [y − η_s(1 + T₀/4)](1 − y)(2 − y) − η_s y [T₁ + T₂(1 − y)/4].   (22)

As α → 0 the three sums vanish and the roots tend to η_s, 1 and 2. The smallest root, which is the one I take, thus joins the uniform liquid.

The signs of Q locate this root. Since u₀(0) = 4, the quantity 4 + T₀ is a sum over all G, and (14) applied to the unit step of the core shows that it is positive. Hence Q(0) < 0. The sum T₁ is positive because u₁ is a square, so Q(1) = −η_s T₁ < 0. For large y, Q is positive. If Q(η_s) > 0, the three roots therefore lie one below η_s, one between η_s and 1, and one above 1. By the construction of Q, the value Q(η_s) has the sign of the sum in (12) evaluated at the density ρ_s. A positive sum at the crystal's own density thus guarantees a single solution with 0 < η̂ < η_s.

The limit of narrow peaks follows from (15). As α → ∞, the Gaussian in c̄(R) contracts to the point R. Every site other than the origin lies outside the core, so its term vanishes, while c̄(0) tends to c(0) = −χ. Equation (15) becomes 2η̂φ′ + η_s η̂φ″ = χ. By (9), χ = 1 + 2η̂φ′ + η̂²φ″, and so

η̂ (η_s − η̂) φ″(η̂) = 1.   (23)

Because φ″ is positive, every solution of (23) between 0 and 1 lies below η_s. Where (23) has such a solution, a crystal of sharply localised disks is therefore mapped onto a more dilute liquid. With (18), the equation reads η̂(η_s − η̂)(3 − η̂) = (1 − η̂)³.

Numerical illustration

Take a crystal with η_s = 0.75. The numbers that follow belong to the MWDA with Gaussian peaks and the assumed liquid (18)–(20). The lattice spacing is a = 1.100 σ, and G₁σ = 6.598. I carry the sums T_j up to m = n = 10, find the smallest root of (22), and evaluate (17), whose first bracket is ln(ασ²/(4η_s)) − 1. In every row Q(η_s) is positive.

ασ²      η̂        ideal cost     φ(η̂) − φ(η_s)     Δ
50      0.628      1.813      -1.710      0.104
90      0.529      2.401      -2.511      -0.109
120     0.476      2.689      -2.829      -0.140
160     0.425      2.977      -3.093      -0.116
240     0.361      3.382      -3.373      0.009

The bound (16) decreases with α and is 1.6 × 10⁻⁶ in the first row, so ε is below the last printed digit throughout. Down the table the weighted density falls and the ideal cost rises.

A parabola in ln α through the three middle rows has its vertex at ασ² = 122. Solving (22) again at that value, and at values larger and smaller by a factor 1.05, gives a higher free energy on both sides, so a local minimum lies within that interval. At the vertex the root mean square displacement is 0.082 of the lattice spacing, and the weighted packing fraction is

η̂ = 0.473,   or   ρ̂/ρ_s = 0.63.

The real-space form checks this solution. The left side of (15) is 11.349, and direct integration of c̄ for the origin and its six nearest neighbours gives 11.349 for the right side.

At this η̂ the model liquid has S(G₁) = 1.23, which exceeds 1. By (13), the six shortest reciprocal vectors then supply 0.137 of the total reduction η_s − η̂ = 0.277, and the longer ones together supply the rest. For infinitely narrow peaks at the same η_s, the smallest root of (23) is η̂ = 0.288.

The crystal at the vertex has the excess free energy of the dilute liquid, 1.54 k_B T per particle, against 4.39 k_B T for the uniform liquid at its own density. The saving of 2.85 k_B T exceeds the ideal cost of 2.71 k_B T. In this model the triangular crystal at η_s = 0.75 therefore lies 0.14 k_B T per particle below the uniform liquid of the same density.